**Quasi-stationary exit law and the errors of parallel replica dynamics**

For overdamped Langevin motion in a tilted cosine well with absorbing ends L and R, the quasi-stationary distribution is \(\nu=u_1e^{-\beta V}/m_1\), where \(u_k,\lambda_k\) are the Dirichlet eigenpairs of the generator and \(m_k=\int u_ke^{-\beta V}\); from \(\nu\) the exit time \(T\) is exponential with rate \(\lambda_1\) and independent of the side, so \(N\) racing replicas with clock \(NT_{\min}\), or \(N(M-1)+K\) under polling, reproduce the exit law. The program asserts that collocation eigenvalues match an extrapolated jump chain, that the boundary flux matches quadrature of the committor, that the quadrature mean exit time averaged over \(\nu\) is \(1/\lambda_1\), that shooting reproduces the joint Laplace transform, and that factorization fails from a point start. It asserts that the law conditioned on survival for a time \(\tau\) approaches \(\nu\) as \(Ce^{-g\tau}\) with \(g=\lambda_2-\lambda_1\), that race integrals from \(\nu\) give the right side probability and first two moments for equal and unequal speeds, and that incomplete dephasing biases the exit side with amplification \(N\lambda_2/(\lambda_2+(N-1)\lambda_1)\), within the total variation bound. A Monte Carlo run of the polled algorithm is asserted to agree with the exact law within four standard errors while the clock \(NM\) does not, and a non-reversible ring with three exits is asserted to obey the product law. The output shows \(\lambda_1=0.0342\) ps\(^{-1}\), \(g=14.57\) ps\(^{-1}\), \(p_R=0.691\) and \(C=1.71\). With \(N=32\) and both waiting times 0.5 ps, the probability of exit through R is off by \(-4.7\times10^{-4}\) against a bound of 0.033, and the printed ideal boost is 20.9; with both waiting times set to zero that probability falls from 0.584 to 0.003.

## Program and output

```python
# Quasi-stationary distribution (QSD) and parallel replica dynamics (ParRep).
# Model: dX = -beta*D*V'(X)dt + sqrt(2D)dB on W=(-a/2,a/2), absorbing ends L,R,
# V = V0/2(1-cos(2 pi x/a)) - F x, w = exp(-beta V). Units: eV, Angstrom, ps.
# -L u_k = lam_k u_k (Dirichlet, orthonormal in L2(w)), m_k = int u_k w, gap = lam2-lam1.
# Claims tested: QSD nu = u1 w/m1; from nu, T~Exp(lam1) independent of exit side;
# N replicas: (N*Tmin, winner's side) has the same law; polled clock N(M-1)+K;
# TV(mu_tau,nu) ~ C exp(-gap tau), mu_tau = law from x0 given survival to tau;
# exit bias = N eps (J2R - pR lam2 m2)/(m1(lam2+(N-1)lam1)), eps=u2(x0)/u1(x0) exp(-gap tau).
import numpy as np
from numpy.polynomial import Chebyshev
from numpy.polynomial.legendre import leggauss
from scipy.linalg import expm, eigh, eigh_tridiagonal
from scipy.integrate import solve_ivp
from scipy.constants import k as kB, e as qe

V0, a, F, D, Temp, x0, N, tc, dt = 0.15, 2.5, 0.01, 1.0, 300.0, -0.9, 32, 0.5, 0.25
beta = qe/(kB*Temp); xl, xr = -a/2, a/2
V = lambda x: V0/2*(1-np.cos(2*np.pi*x/a)) - F*x
dV = lambda x: V0*np.pi/a*np.sin(2*np.pi*x/a) - F
w = lambda x: np.exp(-beta*V(x))
def out(s, v, u=""): print(f"{s} = {v:.6g} {u}")
print(f"V0={V0} eV, a={a} A, F={F} eV/A, D={D} A^2/ps, T={Temp} K")
print(f"x0={x0} A, N={N}, tau_c=tau_d={tc} ps, poll dt={dt} ps")
out("kT", 1/beta, "eV"); out("beta*V0", beta*V0)

# ---- continuum eigenproblem, Chebyshev collocation
M = 56; j = np.arange(M+1); xc = np.cos(np.pi*j/M)
c = np.r_[2, np.ones(M-1), 2]*(-1.0)**j
Dm = np.outer(c, 1/c)/(xc[:, None]-xc[None, :]+np.eye(M+1)); Dm -= np.diag(Dm.sum(1))
xx = xc*a/2; D1 = Dm*2/a
Lg = D*(D1@D1 - beta*dV(xx)[:, None]*D1)
ev, vec = np.linalg.eig(-Lg[1:-1, 1:-1]); o = np.argsort(ev.real)
lam = ev.real[o[:3]]; gap = lam[1]-lam[0]
g, gw = leggauss(100); xg, wg = g*a/2, gw*a/2
u = []
for kk in range(2):
    p = Chebyshev.fit(xx, np.r_[0, vec[:, o[kk]].real, 0], M, domain=[xl, xr])
    u.append(p*(np.sign(p(0.5))/np.sqrt(wg@(p(xg)**2*w(xg)))))
m1, m2 = (wg@(p(xg)*w(xg)) for p in u)
nug = u[0](xg)*w(xg)/m1
assert nug.min() > 0 and u[1](xg).min() < 0
pR = -D*w(xr)*u[0].deriv()(xr)/(m1*lam[0]); pL = D*w(xl)*u[0].deriv()(xl)/(m1*lam[0])
assert abs(pL+pR-1) < 1e-6
# committor and mean exit time by quadrature
opt = dict(method="DOP853", rtol=1e-11, atol=1e-13, dense_output=True)
sol = solve_ivp(lambda x, y: [1/w(x), w(x), y[1]/w(x)], (xl, xr), [0, 0, 0], **opt).sol
qf = lambda x: sol(x)[0]/sol(xr)[0]
tf = lambda x: (qf(x)*sol(xr)[2]-sol(x)[2])/D
assert abs(wg@(nug*qf(xg))-pR) < 1e-6
assert abs(lam[0]*(wg@(nug*tf(xg)))-1) < 1e-6
tB = wg@(w(xg)*tf(xg))/(wg@w(xg))
assert lam[0]*tB < 1-1e-4
# joint Laplace transform by shooting
for s in (0.02, 0.5, 5.0):
    rhs = lambda x, y: [y[1], beta*dV(x)*y[1]+s*y[0]/D]
    sr = solve_ivp(rhs, (xl, xr), [0, 1], **opt).sol
    sl = solve_ivp(rhs, (xr, xl), [0, -1], **opt).sol
    hR = lambda x: sr(x)[0]/sr(xr)[0]
    hL = lambda x: sl(x)[0]/sl(xl)[0]
    assert abs(wg@(nug*hR(xg))/(pR*lam[0]/(lam[0]+s))-1) < 1e-6
    assert abs(wg@(nug*hL(xg))/(pL*lam[0]/(lam[0]+s))-1) < 1e-6
    assert abs(hR(x0)/(qf(x0)*(hR(x0)+hL(x0)))-1) > 0.05   # no factorization from a point
for i in range(3): out(f"lam{i+1}", lam[i], "1/ps")
out("lam1", lam[0]*1e12, "1/s"); out("gap", gap, "1/ps"); out("gap/lam1", gap/lam[0])
out("1/lam1", 1/lam[0], "ps"); out("pR (QSD)", pR); out("pL (QSD)", pL)
out("mean exit, Boltzmann start", tB, "ps"); out("mean exit from x0", tf(x0), "ps")
out("committor q_R(x0)", qf(x0))

# ---- jump chain with detailed balance
def chain(n):
    x = np.linspace(xl, xr, n+1); h = a/n; v = V(x)
    up = D/h**2*np.exp(-beta*(v[2:]-v[1:-1])/2); dn = D/h**2*np.exp(-beta*(v[:-2]-v[1:-1])/2)
    return x, h, up, dn
def low(n):
    x, h, up, dn = chain(n)
    return eigh_tridiagonal(up+dn, -D/h**2*np.ones(n-2), eigvals_only=True,
                            select="i", select_range=(0, 2))
assert np.allclose((4*low(400)-low(200))/3, lam, rtol=1e-5, atol=0)
n = 200; x, h, up, dn = chain(n); i0 = int(round((x0-xl)/h)); assert abs(x[i0]-x0) < 1e-12
G = np.zeros((n+1, n+1)); r = np.arange(1, n)
G[r, r+1] = up; G[r, r-1] = dn; G[r, r] = -up-dn
Q = G[1:n, 1:n]; kL, kR = G[1:n, 0], G[1:n, n]
sq = np.sqrt(w(x[1:n]))
lc, ph = eigh(-(sq[:, None]*Q/sq[None, :]))
nu = ph[:, 0]*sq; nu /= nu.sum(); pc = nu@kR/(nu@(kL+kR)); gc = lc[1]-lc[0]
e0 = np.zeros(n-1); e0[i0-1] = 1
def cond(t):
    v = e0@expm(Q*t); return v/v.sum(), v.sum()
TV = lambda mu: 0.5*np.abs(mu-nu).sum()
yag = cond(3.0)[0]
assert TV(yag) < 1e-9 and abs(pc-pR) < 1e-3
qc = np.linalg.solve(-Q, kR); tau = np.linalg.solve(-Q, np.ones(n-1))
tR = np.linalg.solve(-Q, qc)
cm = lambda mu: ((mu@(tau-tR))/(1-mu@qc), mu@tR/(mu@qc))
assert np.allclose(cm(yag), 1/lc[0], rtol=1e-7) and cm(e0)[1]/cm(e0)[0] > 1.1
out("chain (h=%.4f A) lam1" % h, lc[0], "1/ps"); out("chain gap", gc, "1/ps"); out("chain pR", pc)
print("E[T|L], E[T|R] from QSD = %.5f, %.5f ps" % cm(yag))
print("E[T|L], E[T|R] from x0  = %.5f, %.5f ps" % cm(e0))
# relaxation rate and prefactor
t1, t2 = TV(cond(1.0)[0]), TV(cond(1.2)[0]); slope = np.log(t1/t2)/0.2
xf = np.linspace(xl, xr, 8001); ratio = u[1](x0)/u[0](x0)
C = 0.5*abs(ratio)*np.abs((u[1](xf)-m2/m1*u[0](xf))*w(xf)).sum()*(xf[1]-xf[0])/m1
assert abs(slope/gap-1) < 5e-3 and abs(t2*np.exp(gc*1.2)/C-1) < 1e-2
delta = 1e-3; tneed = np.log(N*C/delta)/gap
assert abs(N*TV(cond(tneed)[0])/delta-1) < 3e-2
out("u2(x0)/u1(x0)", ratio); out("m2/m1", m2/m1); out("TV decay rate, 1.0-1.2 ps", slope, "1/ps")
out("C", C); out(f"tau_d for N*TV={delta}", tneed, "ps")

# ---- race of independent replicas: returns P(R), E[clock], E[clock^2]
def race(mu, speeds):
    sp, cnt = np.unique(speeds, return_counts=True); tot = float(np.sum(speeds))
    ed = np.r_[0, np.geomspace(1e-7, 45/(lc[0]*tot), 70)]; z, zw = leggauss(16)
    s = (ed[:-1, None]+np.diff(ed)[:, None]*(z+1)/2).ravel()
    ws = (np.diff(ed)[:, None]*zw/2).ravel()
    ck = (mu/sq)@ph; allS = np.ones_like(s); hz = np.zeros((2, s.size))
    for v, k in zip(sp, cnt):
        E = np.exp(-np.outer(v*s, lc))*ck; S = E@(ph.T@sq); allS *= S**k
        hz += k*v*np.array([E@(ph.T@(sq*kL)), E@(ph.T@(sq*kR))])/S
    PL, PR = (hz*allS)@ws
    assert abs(PL+PR-1) < 1e-7
    return PR/(PL+PR), tot*(allS@ws), tot**2*((2*s*allS)@ws)
for sp in (np.ones(N), np.r_[np.ones(10), 2.5*np.ones(6), 0.3]):
    P, T1, T2 = race(yag, sp)
    assert abs(P-pc) < 1e-7 and abs(T1*lc[0]-1) < 1e-7 and abs(T2*lc[0]**2/2-1) < 1e-7
P1, Ta, _ = race(e0, np.ones(1)); PN0, TN0, _ = race(e0, np.ones(N))
assert abs(P1-qc[i0-1]) < 1e-7 and abs(Ta/tau[i0-1]-1) < 1e-7
assert abs(PN0-P1) > 0.1 and TN0 < 0.7*Ta
out("no dephasing: P(R), N replicas", PN0); out("no dephasing: N*E[Tmin]", TN0, "ps")
td = 0.8; mu8 = cond(td)[0]
b1, bN = race(mu8, np.ones(1))[0]-pc, race(mu8, np.ones(N))[0]-pc
J2R = -D*w(xr)*u[1].deriv()(xr); d2 = (J2R-pR*lam[1]*m2)/m1
bth = N*ratio*np.exp(-gap*td)*d2/(lam[1]+(N-1)*lam[0]); amp = N*lam[1]/(lam[1]+(N-1)*lam[0])
assert abs(bN/bth-1) < 2e-2 and abs(bN/b1/amp-1) < 1e-2 and abs(bN) <= N*TV(mu8)
out("(J2R-pR lam2 m2)/m1", d2, "1/ps")
print(f"tau_d={td} ps: bias N=1 {b1:.4e}, bias N={N} {bN:.4e}, formula {bth:.4e}")
out("amplification, race integral", bN/b1); out("amplification, formula", amp)
# full continuous-time algorithm
mu, Sc = cond(tc); PN, TN, _ = race(mu, np.ones(N)); early = expm(G*tc)[i0, n]
Emin = tau[i0-1]-Sc*(mu@tau); Ppr, Tpr = early+Sc*PN, Emin+Sc*TN
assert abs(early+Sc*(mu@qc)-qc[i0-1]) < 1e-9
assert abs(Ppr-qc[i0-1]) <= Sc*(N+1)*TV(mu) and abs(mu@qc-pc) <= TV(mu)
out("S(tau_c)", Sc); out("TV(mu_tau_c,nu)", TV(mu)); out("bound S(N+1)TV", Sc*(N+1)*TV(mu))
print(f"P(R): exact {qc[i0-1]:.6f}, ParRep {Ppr:.6f}, difference {Ppr-qc[i0-1]:.3e}")
print(f"E[T]: exact {tau[i0-1]:.5f} ps, ParRep {Tpr:.5f} ps")
out("E[min(T,tau_c)]", Emin, "ps"); out("1/(N lam1)", 1/(N*lc[0]), "ps")
out("ideal boost", tau[i0-1]/(Emin+Sc/(N*lc[0])))

# ---- Monte Carlo of polled ParRep with the exact transition matrix over dt
rng = np.random.default_rng(7)
Pm = np.clip(expm(G*dt), 0, None); Pm /= Pm.sum(1)[:, None]
cum = np.minimum(np.cumsum(Pm, 1), 1); cum[:, -1] = 1
flat = (cum+np.arange(n+1)[:, None]).ravel()
step = lambda s: np.minimum(np.searchsorted(flat, s+rng.random(s.shape), "right")-s*(n+1), n)
ns, mc = 30000, int(round(tc/dt))
s = np.full(ns, i0); clock = np.zeros(ns)
for _ in range(mc):
    clock += (s > 0) & (s < n); s = step(s)
side = s == n; surv = np.flatnonzero((s > 0) & (s < n)); naive = clock.copy()
R = np.empty(surv.size*N, dtype=int); todo = np.arange(R.size)
while todo.size:                       # dephasing by rejection
    y = np.full(todo.size, i0)
    for _ in range(mc): y = step(y)
    ok = (y > 0) & (y < n); R[todo[ok]] = y[ok]; todo = todo[~ok]
R = R.reshape(-1, N); act = np.arange(surv.size); Mp = 0
while act.size:
    Mp += 1; y = step(R[act]); ex = (y == 0) | (y == n); hit = ex.any(1); K = ex.argmax(1)
    ids = surv[act[hit]]; clock[ids] += N*(Mp-1)+K[hit]+1; naive[ids] += N*Mp
    side[ids] = y[hit, K[hit]] == n; R[act] = y; act = act[~hit]
Pi = Pm[1:n, 1:n]; mex = np.linalg.solve(np.eye(n-1)-Pi, np.ones(n-1))[i0-1]
tail = (np.linalg.matrix_power(Pi, 100)@qc)[i0-1]
se = lambda v: v.std()/np.sqrt(v.size)
jt = ((clock > 100) & side)*1.0; sd = side*1.0
assert abs(clock.mean()-mex) < 4*se(clock) and abs(sd.mean()-qc[i0-1]) < 4*se(sd)
assert abs(jt.mean()-tail) < 4*se(jt) and naive.mean()-mex > 10*se(naive)
assert abs((naive-clock)[surv].mean()/((N-1)/2)-1) < 0.1
cR, cL = clock[surv][side[surv]], clock[surv][~side[surv]]
assert abs(cR.mean()-cL.mean()) < 4*np.hypot(se(cR), se(cL))
print(f"MC samples {ns}; polled E[T] exact {mex*dt:.3f} ps")
print(f"MC N(M-1)+K: {clock.mean()*dt:.3f} +- {se(clock)*dt:.3f} ps; N*M: {naive.mean()*dt:.3f} ps")
print(f"MC overshoot of N*M {(naive-clock)[surv].mean()*dt:.3f} ps; (N-1)dt/2 {(N-1)*dt/2:.3f} ps")
print(f"MC P(R) {sd.mean():.4f} +- {se(sd):.4f}")
print(f"P(T>{100*dt:.0f} ps,R): exact {tail:.4f}, MC {jt.mean():.4f} +- {se(jt):.4f}")
print(f"MC survivors E[T|L] {cL.mean()*dt:.2f} +- {se(cL)*dt:.2f}, E[T|R] {cR.mean()*dt:.2f} +- {se(cR)*dt:.2f} ps")

# ---- non-reversible ring: 6 states, forward 3, backward 0.5, state i exits to i%3 at 0.1(i+1) /ps
H = np.zeros((9, 9))
for i in range(6):
    H[i, (i+1) % 6] = 3.0; H[i, (i-1) % 6] = 0.5; H[i, 6+i % 3] = 0.1*(i+1); H[i, i] = -H[i].sum()
er = np.linalg.eigvals(-H[:6, :6]); er = er[np.argsort(er.real)]; l1 = er[0].real
assert abs(er[1].imag) > 0.5
y = np.eye(6)[0]; E1 = expm(H[:6, :6])
for _ in range(200):
    y = y@E1; y /= y.sum()
pj = y@H[:6, 6:]/l1
for t in (0.1, 1.0, 20.0):
    assert np.allclose(y@expm(H*t)[:6, 6:], pj*(1-np.exp(-l1*t)), atol=1e-10)
fr = [expm(H*t)[0, 6]/expm(H*t)[0, 6:].sum() for t in (0.1, 20.0)]
assert abs(fr[0]-fr[1]) > 0.1
print(f"ring: lam1 {l1:.5f} 1/ps, lam2 {er[1].real:.4f} +- {abs(er[1].imag):.4f}i 1/ps")
print("ring: QSD exit law %.4f %.4f %.4f" % tuple(pj))
print("ring, start state 0: exit-0 share by t=0.1, 20 ps: %.4f, %.4f" % tuple(fr))
print("ALL CHECKS PASSED")
```

Printed output:

```
V0=0.15 eV, a=2.5 A, F=0.01 eV/A, D=1.0 A^2/ps, T=300.0 K
x0=-0.9 A, N=32, tau_c=tau_d=0.5 ps, poll dt=0.25 ps
kT = 0.025852 eV
beta*V0 = 5.80226 
lam1 = 0.0342233 1/ps
lam2 = 14.6001 1/ps
lam3 = 23.3794 1/ps
lam1 = 3.42233e+10 1/s
gap = 14.5658 1/ps
gap/lam1 = 425.612 
1/lam1 = 29.2199 ps
pR (QSD) = 0.691405 
pL (QSD) = 0.308595 
mean exit, Boltzmann start = 29.174 ps
mean exit from x0 = 24.9091 ps
committor q_R(x0) = 0.584139 
chain (h=0.0125 A) lam1 = 0.034233 1/ps
chain gap = 14.5625 1/ps
chain pR = 0.691398 
E[T|L], E[T|R] from QSD = 29.21159, 29.21159 ps
E[T|L], E[T|R] from x0  = 18.49206, 29.46604 ps
u2(x0)/u1(x0) = -4.59484 
m2/m1 = 0.0054993 
TV decay rate, 1.0-1.2 ps = 14.5626 1/ps
C = 1.71169 
tau_d for N*TV=0.001 = 0.749079 ps
no dephasing: P(R), N replicas = 0.00315626 
no dephasing: N*E[Tmin] = 0.750778 ps
(J2R-pR lam2 m2)/m1 = 0.0895173 1/ps
tau_d=0.8 ps: bias N=1 -2.4550e-07, bias N=32 -7.3237e-06, formula -7.3083e-06
amplification, race integral = 29.8315 
amplification, formula = 29.8322 
S(tau_c) = 0.83779 
TV(mu_tau_c,nu) = 0.0011785 
bound S(N+1)TV = 0.0325821 
P(R): exact 0.584143, ParRep 0.583673, difference -4.704e-04
E[T]: exact 24.90243 ps, ParRep 24.91352 ps
E[min(T,tau_c)] = 0.428853 ps
1/(N lam1) = 0.912862 ps
ideal boost = 20.8626 
MC samples 30000; polled E[T] exact 25.040 ps
MC N(M-1)+K: 25.211 +- 0.169 ps; N*M: 28.643 ps
MC overshoot of N*M 4.083 ps; (N-1)dt/2 3.875 ps
MC P(R) 0.5846 +- 0.0028
P(T>25 ps,R): exact 0.2504, MC 0.2505 +- 0.0025
MC survivors E[T|L] 29.98 +- 0.34, E[T|R] 29.94 +- 0.22 ps
ring: lam1 0.34404 1/ps, lam2 2.0986 +- 2.1609i 1/ps
ring: QSD exit law 0.2474 0.3358 0.4168
ring, start state 0: exit-0 share by t=0.1, 20 ps: 0.6847, 0.2640
ALL CHECKS PASSED
```
